# Energy-consistent potentials, Janak's theorem and Teter's hardness criterion: a numerical check

```python
# RESULT UNDER TEST
# If a pseudo-atom reproduces the total-energy differences of an all-electron
# atom between valence occupations f, then its valence eigenvalues
# eps_i = dE/df_i and hardness matrix eta_ij = d eps_i/d f_j agree as well:
# exactly as averages over the matched occupation range, and at the reference
# occupation up to powers of the occupation step h.
#
# Model (hartree atomic units): electrons on a line, soft-Coulomb forces, a
# local exchange-like energy, mean-field orbitals of odd or even parity.
# Orbital 0 is the odd valence orbital, orbital 1 the even valence orbital.
# D(f) = pseudo minus all-electron energy, both relative to the reference.
# The pseudo-atom has a frozen core: its charge acts as a fixed potential and
# its orbital is shifted up in energy; Gaussians are then fitted to energies.
# The half line x > 0 carries a sinc grid; q is the charge at +x and -x together.
import numpy as np
from types import SimpleNamespace
from numpy.polynomial.legendre import leggauss

SPACING, POINTS = 0.2, 60
NUCLEAR_CHARGE, CORE_ELECTRONS = 5.0, 2.0
XC_STRENGTH, XC_DENSITY = 0.2, 1.0
LEVEL_SHIFT = 20.0
WIDTHS = np.array([0.5, 1.0, 1.5, 2.0])
REFERENCE = np.array([1.0, 1.0])

index = np.arange(POINTS)
x = (index + 0.5) * SPACING
identity = np.eye(POINTS)


def kinetic_element(m):
    safe = np.where(m == 0, 1, m)
    off = (1.0 - 2.0 * (np.abs(m) % 2)) / safe**2
    return np.where(m == 0, np.pi**2 / 6, off) / SPACING**2


direct = kinetic_element(index[:, None] - index[None, :])
mirror = kinetic_element(index[:, None] + index[None, :] + 1)
kinetic = (direct - mirror, direct + mirror)          # odd, even
coulomb = 0.5 * (1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)
                 + 1 / np.sqrt((x[:, None] + x[None, :])**2 + 1))
gaussians = np.exp(-(x[None, :] / WIDTHS[:, None])**2)


def xc_terms(q):
    """Exchange-like energy, its potential, and its second derivative in q."""
    n = q / (2 * SPACING)
    s = n + XC_DENSITY
    energy = -XC_STRENGTH * np.sum(n**2 / s) * 2 * SPACING
    potential = -XC_STRENGTH * (n**2 + 2 * n * XC_DENSITY) / s**2
    kernel = -XC_STRENGTH * 2 * XC_DENSITY**2 / s**3 / (2 * SPACING)
    return energy, potential, kernel


class Atom:
    """External one-body operators (odd, even), core shells, frozen charge."""
    def __init__(self, h_odd, h_even, core, even_level, frozen, q=None):
        self.h = (h_odd, h_even)
        self.core = core                  # list of (parity, level, occupation)
        self.even_level = even_level
        self.frozen = frozen              # fixed charge seen by exchange only
        self.q = np.zeros(POINTS) if q is None else q.copy()


def solve(atom, f):
    """Self-consistent state at valence occupations f (Newton iteration)."""
    valence = [(0, 0, f[0]), (1, atom.even_level, f[1])]
    q = atom.q.copy()
    converged = False
    for _ in range(150):
        _, v_xc, k_xc = xc_terms(q + atom.frozen)
        v = coulomb @ q + v_xc
        eig = [np.linalg.eigh(atom.h[p] + np.diag(v)) for p in (0, 1)]
        out, band = np.zeros(POINTS), 0.0
        chi = np.zeros((POINTS, POINTS))
        for p, k, occ in atom.core + valence:
            e, u = eig[p]
            out += occ * u[:, k]**2
            band += occ * e[k]
            gap = e[k] - e
            gap[k] = np.inf
            product = u * u[:, k:k + 1]
            chi += 2 * occ * (product / gap) @ product.T
        kernel = coulomb + np.diag(k_xc)
        dielectric = identity - chi @ kernel
        residual = out - q
        if np.abs(residual).sum() < 1e-10:
            converged = True
            break
        step = np.linalg.solve(dielectric, residual)
        q = q + step * min(1.0, 1.0 / np.abs(step).sum())
    assert converged, "self-consistency not reached"
    atom.q = out
    energy = (band - out @ v + 0.5 * out @ coulomb @ out
              + xc_terms(out + atom.frozen)[0])
    eps = np.array([eig[p][0][k] for p, k, _ in valence])
    rho = np.array([eig[p][1][:, k]**2 for p, k, _ in valence])
    eta = rho @ kernel @ np.linalg.solve(dielectric, rho.T)
    return SimpleNamespace(energy=energy, eps=eps, eta=eta, rho=rho,
                           lowest_even=eig[1][0][0],
                           lowest_even_orbital=eig[1][1][:, 0])


v_nucleus = -NUCLEAR_CHARGE / np.sqrt(x**2 + 0.25)
full = Atom(kinetic[0] + np.diag(v_nucleus), kinetic[1] + np.diag(v_nucleus),
            [(1, 0, CORE_ELECTRONS)], 1, np.zeros(POINTS))
full_ref = solve(full, REFERENCE)
core_orbital = full_ref.lowest_even_orbital
core_charge = CORE_ELECTRONS * core_orbital**2
v_frozen = v_nucleus + coulomb @ core_charge
core_shift = LEVEL_SHIFT * np.outer(core_orbital, core_orbital)


def pseudo_atom(c, q=None):
    c = np.reshape(c, (2, len(WIDTHS)))
    return Atom(kinetic[0] + np.diag(v_frozen + c[0] @ gaussians),
                kinetic[1] + np.diag(v_frozen + c[1] @ gaussians) + core_shift,
                [], 0, core_charge, q)


MOVES = np.array([(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)],
                 dtype=float)
ALL_FIVE, NEUTRAL = [0, 1, 2, 3, 4], [5, 6]


def stencil(h):
    """Combinations of the seven energies that are matched in the fits."""
    a, b = 0.5 / h, 1 / h**2
    return np.array([[0, a, -a, 0, 0, 0, 0],
                     [0, 0, 0, a, -a, 0, 0],
                     [-2 * b, b, b, 0, 0, 0, 0],
                     [-2 * b, 0, 0, b, b, 0, 0],
                     [-b, b, 0, 0, b, -b, 0],
                     [0, 0, 0, 0, 0, a, -a],
                     [-2 * b, 0, 0, 0, 0, b, b]])


def energies_and_gradient(c, h, q):
    atom = pseudo_atom(c, q)
    energies, gradient = [], []
    for move in MOVES:
        f = REFERENCE + h * move
        s = solve(atom, f)
        energies.append(s.energy)
        gradient.append(np.concatenate([f[0] * gaussians @ s.rho[0],
                                        f[1] * gaussians @ s.rho[1]]))
    return np.array(energies), np.array(gradient), atom.q


def fit(c, h, rows):
    """Adjust the potential until the chosen energy combinations agree."""
    m = stencil(h)[rows]
    target = m @ np.array([solve(full, REFERENCE + h * d).energy for d in MOVES])
    energies, gradient, q = energies_and_gradient(c, h, None)
    r = m @ energies - target
    for _ in range(40):
        if np.linalg.norm(r) < 1e-10:
            break
        step = np.linalg.lstsq(m @ gradient, -r, rcond=None)[0]
        scale = min(1.0, 2.0 / np.linalg.norm(step))
        improved = False
        for _ in range(8):
            trial = c + scale * step
            e_new, g_new, q_new = energies_and_gradient(trial, h, q)
            r_new = m @ e_new - target
            if np.linalg.norm(r_new) < np.linalg.norm(r):
                c, gradient, q, r = trial, g_new, q_new, r_new
                improved = True
                break
            scale *= 0.5
        if not improved:
            break
    assert np.linalg.norm(r) < 2e-9, ("fit not converged", h, r, c)
    return c


def mismatch(atom, f):
    """Pseudo minus all-electron: eigenvalues and hardness matrix."""
    a, b = solve(atom, f), solve(full, f)
    return a.eps - b.eps, a.eta - b.eta


def energy_error(atom, move):
    """D at the occupation change 'move'."""
    change = [solve(s, REFERENCE + move).energy - solve(s, REFERENCE).energy
              for s in (atom, full)]
    return change[0] - change[1]


# Unfitted frozen-core potential: equal eigenvalues, unequal hardness
frozen = pseudo_atom(np.zeros(2 * len(WIDTHS)))
frozen_eps, frozen_eta = mismatch(frozen, REFERENCE)
assert np.abs(frozen_eps).max() < 1e-8

# Fits to all five energy differences for three occupation steps
steps = (0.8, 0.4, 0.2)
fitted, c = {}, np.zeros(2 * len(WIDTHS))
for h in steps:
    c = fit(c, h, ALL_FIVE)
    fitted[h] = pseudo_atom(c)
c_best = c
wide, best = fitted[0.8], fitted[0.2]

# Janak's theorem and the response formula against finite differences
janak_dev, hardness_dev = 0.0, 0.0
s = 0.02
for atom in (full, best):
    ref = solve(atom, REFERENCE)
    for j in (0, 1):
        unit = np.eye(2)[j]
        p1, m1, p2, m2 = [solve(atom, REFERENCE + k * s * unit)
                          for k in (1, -1, 2, -2)]
        slope = (8 * (p1.energy - m1.energy) - (p2.energy - m2.energy)) / (12 * s)
        column = (8 * (p1.eps - m1.eps) - (p2.eps - m2.eps)) / (12 * s)
        janak_dev = max(janak_dev, abs(slope - ref.eps[j]))
        hardness_dev = max(hardness_dev, np.abs(column - ref.eta[:, j]).max())
assert janak_dev < 1e-7
assert hardness_dev < 1e-6
assert full_ref.eps.max() < 0

# Exact averages over the matched range, for the widest step
h = 0.8
nodes, weights = leggauss(4)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
segment_average = 0.0
for i in (0, 1):
    for sign in (1, -1):
        mean = sum(w * mismatch(wide, REFERENCE + sign * h * t * np.eye(2)[i])[0][i]
                   for t, w in zip(nodes, weights))
        segment_average = max(segment_average, abs(mean))
square_average = sum(
    wa * wb * mismatch(wide, REFERENCE + h * np.array([ta, -tb]))[1][0, 1]
    for ta, wa in zip(nodes, weights) for tb, wb in zip(nodes, weights))
assert segment_average < 2e-8
assert abs(square_average) < 2e-8

# Errors at the reference shrink with the step
errors = {h: mismatch(fitted[h], REFERENCE) for h in steps}
eps_size = {h: np.abs(errors[h][0]).max() for h in steps}
eta_size = {h: np.abs(errors[h][1]).max() for h in steps}
assert eps_size[0.2] < 0.25 * eps_size[0.8]
assert eta_size[0.2] < 0.6 * eta_size[0.8]

# Error formulas, with higher derivatives of D taken from the hardnesses;
# the floor 5e-9 covers the fit residual and rounding
h, s, floor = 0.2, 0.1, 5e-9
d_eps, d_eta = errors[h]
third, fourth = [], []
for k in (0, 1):
    plus = mismatch(best, REFERENCE + s * np.eye(2)[k])[1]
    minus = mismatch(best, REFERENCE - s * np.eye(2)[k])[1]
    third.append((plus - minus) / (2 * s))
    fourth.append((plus - 2 * d_eta + minus) / s**2)
third, fourth = np.array(third), np.array(fourth)
eps_formula = -h**2 / 6 * np.array([third[0][0, 0], third[1][1, 1]])
diag_formula = -h**2 / 12 * np.array([fourth[0][0, 0], fourth[1][1, 1]])
mixed_first = h / 2 * (third[0][1, 1] - third[1][0, 0])
mixed_second = h**2 / 12 * (3 * fourth[0][1, 1] - 2 * fourth[0][0, 1]
                            - 2 * fourth[1][0, 1])
largest = np.abs(third).max()
assert np.abs(d_eps - eps_formula).max() < 0.1 * h**2 / 6 * largest + floor
assert (np.abs(np.diag(d_eta) - diag_formula).max()
        < 0.1 * h**2 / 12 * np.abs(fourth).max() + floor)
assert abs(d_eta[0, 1] - mixed_first - mixed_second) < 0.1 * h * largest + floor

# Equal eigenvalues alone leave a quadratic error set by the hardness mismatch
t_small, t_large = 0.1, 0.3
directions = np.array([(1, 0), (0, 1), (1, -1), (1, 1)], dtype=float)
even_part = np.array([0.5 * (energy_error(frozen, t_small * d)
                             + energy_error(frozen, -t_small * d))
                      for d in directions])
quadratic = np.array([0.5 * t_small**2 * d @ frozen_eta @ d for d in directions])
assert np.abs(even_part - quadratic).max() < 0.05 * np.abs(quadratic).max()
error_frozen = max(abs(energy_error(frozen, t_large * d)) for d in directions)
error_best = max(abs(energy_error(best, t_large * d)) for d in directions)
assert error_best < error_frozen

# Transfers at fixed electron number (variables named "neutral") do not by
# themselves fix the individual eigenvalues; the reference is a +1 ion
shifted = c_best.copy().reshape(2, len(WIDTHS))
shifted[:, -1] += 0.05
neutral = pseudo_atom(fit(shifted.ravel(), 0.2, NEUTRAL))
neutral_eps, neutral_eta = mismatch(neutral, REFERENCE)
neutral_gap = neutral_eps[0] - neutral_eps[1]
neutral_projection = neutral_eta[0, 0] + neutral_eta[1, 1] - 2 * neutral_eta[0, 1]
assert abs(neutral_eps.mean()) > 10 * abs(neutral_gap)


def three(matrix):
    return matrix[0, 0], matrix[1, 1], matrix[0, 1]


print("Model: nuclear charge %.0f, core electrons %.0f, level shift %.0f hartree"
      % (NUCLEAR_CHARGE, CORE_ELECTRONS, LEVEL_SHIFT))
print("Grid spacing %.2f bohr, half length %.1f bohr" % (SPACING, SPACING * POINTS))
print("Exchange-like strength %.1f hartree, density scale %.1f per bohr"
      % (XC_STRENGTH, XC_DENSITY))
print("Gaussian widths (bohr):", WIDTHS)
print("Reference occupations (odd, even):", REFERENCE)
print("All-electron core eigenvalue: %.6f hartree" % full_ref.lowest_even)
print("All-electron eps odd, even: %.6f %.6f hartree" % tuple(full_ref.eps))
print("All-electron eta oo, ee, oe: %.6f %.6f %.6f hartree" % three(full_ref.eta))
print("Janak: largest deviation %.1e hartree" % janak_dev)
print("Response hardness: largest deviation %.1e hartree" % hardness_dev)
print("Frozen core, largest eps error: %.1e hartree" % np.abs(frozen_eps).max())
print("Frozen core, eta errors oo, ee, oe: %.3e %.3e %.3e hartree"
      % three(frozen_eta))
for h in steps:
    print("Five-difference fit h=%.1f, eps errors odd, even: %.3e %.3e hartree"
          % (h, errors[h][0][0], errors[h][0][1]))
    print("  eta errors oo, ee, oe: %.3e %.3e %.3e hartree" % three(errors[h][1]))
print("Fitted Gaussian amplitudes, h=0.2, odd (hartree):", np.round(c_best[:4], 4))
print("Fitted Gaussian amplitudes, h=0.2, even (hartree):", np.round(c_best[4:], 4))
print("Largest eps error, ratio h=0.8 to h=0.2: %.2f" % (eps_size[0.8] / eps_size[0.2]))
print("Largest eta error, ratio h=0.8 to h=0.2: %.2f" % (eta_size[0.8] / eta_size[0.2]))
print("h=0.8: largest segment average of eps error %.1e hartree" % segment_average)
print("h=0.8: square average of eta_oe error %.1e hartree" % abs(square_average))
print("h=0.2 formula, eps errors odd, even: %.3e %.3e hartree" % tuple(eps_formula))
print("h=0.2 formula, eta errors oo, ee: %.3e %.3e hartree" % tuple(diag_formula))
print("h=0.2 formula, eta error oe: first order %.3e, with second %.3e hartree"
      % (mixed_first, mixed_first + mixed_second))
print("Frozen core, even part of D at change %.1f (odd, even, transfer, both):"
      % t_small)
print("  computed  %.3e %.3e %.3e %.3e hartree" % tuple(even_part))
print("  quadratic %.3e %.3e %.3e %.3e hartree" % tuple(quadratic))
print("Largest |D| at change %.1f: frozen core %.2e, fit h=0.2 %.2e hartree"
      % (t_large, error_frozen, error_best))
print("Transfer-only fit, eps errors odd, even: %.6f %.6f hartree" % tuple(neutral_eps))
print("Transfer-only fit, error of eps difference: %.2e hartree" % neutral_gap)
print("Transfer-only fit, eta errors oo, ee, oe: %.3e %.3e %.3e hartree"
      % three(neutral_eta))
print("Transfer-only fit, error of eta_oo+eta_ee-2eta_oe: %.2e hartree"
      % neutral_projection)
print("Whole-electron changes: all-electron energy; D frozen core, h=0.2, h=0.8")
for name, move in (("remove odd", (-1, 0)), ("remove even", (0, -1)),
                   ("even to odd", (1, -1))):
    move = np.array(move, dtype=float)
    cost = solve(full, REFERENCE + move).energy - full_ref.energy
    print("  %-11s %.6f; %.2e %.2e %.2e hartree"
          % (name, cost, energy_error(frozen, move),
             energy_error(best, move), energy_error(wide, move)))
print("every check passed")
```

It prints:

```
Model: nuclear charge 5, core electrons 2, level shift 20 hartree
Grid spacing 0.20 bohr, half length 12.0 bohr
Exchange-like strength 0.2 hartree, density scale 1.0 per bohr
Gaussian widths (bohr): [0.5 1.  1.5 2. ]
Reference occupations (odd, even): [1. 1.]
All-electron core eigenvalue: -4.699518 hartree
All-electron eps odd, even: -1.555255 -0.413445 hartree
All-electron eta oo, ee, oe: 0.636314 0.472499 0.504227 hartree
Janak: largest deviation 9.4e-10 hartree
Response hardness: largest deviation 3.4e-09 hartree
Frozen core, largest eps error: 3.6e-15 hartree
Frozen core, eta errors oo, ee, oe: 2.421e-04 1.644e-05 -5.818e-05 hartree
Five-difference fit h=0.8, eps errors odd, even: 3.095e-05 2.251e-05 hartree
  eta errors oo, ee, oe: -1.872e-05 -6.708e-06 7.805e-05 hartree
Five-difference fit h=0.4, eps errors odd, even: 6.370e-06 4.324e-06 hartree
  eta errors oo, ee, oe: -4.464e-06 -1.025e-06 4.003e-05 hartree
Five-difference fit h=0.2, eps errors odd, even: 1.438e-06 9.228e-07 hartree
  eta errors oo, ee, oe: -1.151e-06 -2.067e-07 2.027e-05 hartree
Fitted Gaussian amplitudes, h=0.2, odd (hartree): [ 0.0125  0.0007 -0.0041 -0.    ]
Fitted Gaussian amplitudes, h=0.2, even (hartree): [-0.0416 -0.0257  0.0375 -0.013 ]
Largest eps error, ratio h=0.8 to h=0.2: 21.53
Largest eta error, ratio h=0.8 to h=0.2: 3.85
h=0.8: largest segment average of eps error 1.5e-09 hartree
h=0.8: square average of eta_oe error 2.7e-09 hartree
h=0.2 formula, eps errors odd, even: 1.438e-06 9.231e-07 hartree
h=0.2 formula, eta errors oo, ee: -1.146e-06 -2.050e-07 hartree
h=0.2 formula, eta error oe: first order 2.117e-05, with second 2.027e-05 hartree
Frozen core, even part of D at change 0.1 (odd, even, transfer, both):
  computed  1.212e-06 8.201e-08 1.874e-06 7.217e-07 hartree
  quadratic 1.211e-06 8.218e-08 1.875e-06 7.110e-07 hartree
Largest |D| at change 0.3: frozen core 1.90e-05, fit h=0.2 3.66e-06 hartree
Transfer-only fit, eps errors odd, even: 0.004805 0.004810 hartree
Transfer-only fit, error of eps difference: -5.90e-06 hartree
Transfer-only fit, eta errors oo, ee, oe: -6.517e-04 -8.193e-04 -7.350e-04 hartree
Transfer-only fit, error of eta_oo+eta_ee-2eta_oe: -1.03e-06 hartree
Whole-electron changes: all-electron energy; D frozen core, h=0.2, h=0.8
  remove odd  1.878225; 1.61e-04 5.33e-05 2.47e-05 hartree
  remove even 0.654219; 7.61e-06 2.45e-05 1.44e-05 hartree
  even to odd -1.087535; 2.57e-04 6.51e-05 1.69e-05 hartree
every check passed
```
